# How spin speed sets the thickness of a dried resist film: verification in Python

```python
"""Dry thickness of a spin-coated resist film.

Result under test, for a thick initial film:
    h_dry = (eta0*C/(2*rho*I))**(1/3) * omega**(-1/2)
    I = integral from c0 to 1 of m(c)/(g(c)*c**4) dc
omega: angular speed; C*sqrt(omega): pure-solvent evaporation velocity;
rho, eta0: density and initial viscosity of the solution; c: polymer volume
fraction, initially c0; m(c) = eta0/eta(c); g(c): solvent activity.
The film is integrated in time with evaporation rates from separate
solutions of the air flow at each speed, and compared with this formula.
Film lengths are in um and air lengths in mm inside the solvers.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp, cumulative_trapezoid


def rotating_disk_air(omega, nu, diffusivity, z_max):
    """Air over a rotating disk: radial velocity r*f, azimuthal r*g, axial w,
    and vapour fraction phi. Returns transfer coefficient, f'(0), solution."""
    inv_delta = np.sqrt(omega / nu)
    z = np.linspace(0, z_max, 300)
    s = z * inv_delta
    decay = np.exp(-s)
    guess = np.array([
        0.5 * omega * s * decay,
        0.5 * omega * inv_delta * (1 - s) * decay,
        omega * np.exp(-0.7 * s),
        -0.7 * omega * inv_delta * np.exp(-0.7 * s),
        -np.sqrt(nu * omega) * (1 - (1 + s) * decay),
        np.exp(-0.6 * s),
        -0.6 * inv_delta * np.exp(-0.6 * s)])

    def equations(_, y):
        f, df, g, dg, w, _phi, dphi = y
        return np.array([df, (f**2 - g**2 + w * df) / nu,
                         dg, (2 * f * g + w * dg) / nu,
                         -2 * f, dphi, w * dphi / diffusivity])

    def boundary(a, b):
        return np.array([a[0], a[2] - omega, a[4], a[5] - 1,
                         b[0], b[2], b[5]])

    sol = solve_bvp(equations, boundary, z, guess, tol=1e-6, max_nodes=20000)
    assert sol.success, sol.message
    start = sol.sol(0.0)
    return -diffusivity * start[6], start[1], sol


def spin_film(K, e, c0, h0, mobility, activity, c_stop,
              shear=0.0, ramp_time=0.0):
    """Integrate solids and solvent thickness in time.
    Returns final solids, crossover time, solids and solvent at crossover."""
    def speed_fraction(t):
        return 1.0 if ramp_time == 0 else min(1.0, max(t, 0.0) / ramp_time)

    def rates(t, y):
        solids, solvent = y
        h = solids + solvent
        c = solids / h
        s = speed_fraction(t)
        outflow = mobility(c) * (K * s**2 * h**2 + shear * s**1.5 * h)
        return [-solids * outflow,
                -solvent * outflow - e * np.sqrt(s) * activity(c)]

    def dried(t, y):
        return c_stop * (y[0] + y[1]) - y[0]
    dried.terminal = True
    dried.direction = -1

    def crossover(t, y):
        h = y[0] + y[1]
        c = y[0] / h
        s = speed_fraction(t)
        return (mobility(c) * (K * s**2 * h**3 + shear * s**1.5 * h**2)
                - e * np.sqrt(s) * activity(c))
    crossover.direction = -1

    sol = solve_ivp(rates, (0, 1000), [c0 * h0, (1 - c0) * h0],
                    method="LSODA", rtol=1e-9, atol=1e-11,
                    events=[dried, crossover])
    assert sol.status == 1, "film did not dry"
    at_cross = sol.y_events[1][-1]
    return (sol.y_events[0][0][0], sol.t_events[1][-1],
            at_cross[0], at_cross[1])


# Thinning rate from the force balance, with an air stress sigma*r on top
r, z, zz, h, rho_s, om, eta_s, sig = sp.symbols(
    "r z zz h rho omega eta sigma", positive=True)
stress = sp.integrate(rho_s * om**2 * r, (zz, z, h)) + sig * r
velocity = sp.integrate(stress.subs(z, zz) / eta_s, (zz, 0, z))
flux = sp.integrate(velocity, (z, 0, h))
thinning = sp.diff(r * flux, r) / r
expected = 2 * rho_s * om**2 * h**3 / (3 * eta_s) + sig * h**2 / eta_s
assert sp.simplify(thinning - expected) == 0

# Rough typical inputs: novolac-type resist in PGMEA, 100 mm wafer
T = 296.15                 # K
p_sat_torr = 4.0
M_solvent = 0.132          # kg/mol
rho_solvent = 970.0        # kg/m3
rho = 1000.0               # kg/m3, solution
eta0, eta_solvent = 10e-3, 1.1e-3   # Pa s
c0, h0 = 0.15, 100.0       # volume fraction, um
chi = 0.4                  # polymer-solvent interaction parameter
nu_air, D_vapour = 15.0, 6.0        # mm2/s
radius = 0.05              # m
rpm = np.array([1000.0, 2000.0, 3000.0, 4000.0])
omega = rpm * 2 * np.pi / 60
MAIN = 2                   # index of the 3000 rpm case

alpha = np.log(eta0 / eta_solvent) * (1 - c0) / c0


def mobility(c):
    return np.exp(alpha * c0 / (1 - c0) - alpha * c / max(1 - c, 1e-3))


def activity(c):
    return (1 - c) * np.exp(c + chi * c**2)


def unity(c):
    return 1.0


# Air side: universal coefficient against separate dimensional solutions
schmidt = nu_air / D_vapour
k_unit, _, unit_sol = rotating_disk_air(1.0, 1.0, 1 / schmidt, 16.0)
beta = k_unit * schmidt
zeta = np.linspace(0, 16, 8001)
inflow = cumulative_trapezoid(unit_sol.sol(zeta)[4], zeta, initial=0)
beta_quadrature = 1 / np.trapezoid(np.exp(schmidt * inflow), zeta) \
    if hasattr(np, "trapezoid") else \
    1 / np.trapz(np.exp(schmidt * inflow), zeta)
assert abs(beta_quadrature / beta - 1) < 1e-3

air = [rotating_disk_air(w, nu_air, D_vapour, 5.5) for w in omega]
k_direct = np.array([a[0] for a in air])                 # mm/s
k_formula = beta * D_vapour * np.sqrt(omega / nu_air)
assert np.allclose(k_direct, k_formula, rtol=1e-3)

rho_vapour = p_sat_torr * const.torr * M_solvent / (const.R * T)
e_direct = k_direct * 1e3 * rho_vapour / rho_solvent     # um/s
C_si = beta * D_vapour * 1e-6 / np.sqrt(nu_air * 1e-6) \
    * rho_vapour / rho_solvent                           # m/s^(1/2)

# Film side: time integration against the integral formula
K = 2 * rho * omega**2 / (3 * eta0) * 1e-12              # 1/(um2 s)


def integrand(c):
    return mobility(c) / (activity(c) * c**4)


I_low = quad(integrand, c0, 0.5, epsabs=0, epsrel=1e-10)[0]
I_high = quad(integrand, 0.5, 1.0, epsabs=1e-12, epsrel=1e-8)[0]
I_total = I_low + I_high
h_law = (eta0 * C_si / (2 * rho * I_total))**(1 / 3) / np.sqrt(omega) * 1e6
h_finite = ((c0 * h0)**-3 + 3 * K / e_direct * I_total)**(-1 / 3)

runs = [spin_film(K[i], e_direct[i], c0, h0, mobility, activity, 0.95)
        for i in range(4)]
h_dry = np.array([run[0] for run in runs])
assert np.allclose(h_dry, h_finite, rtol=1e-5)
assert np.allclose(h_dry, h_law, rtol=2e-3)   # finite h0 and air solver


def exponent(thickness):
    return np.polyfit(np.log(omega), np.log(thickness), 1)[0]


slope = exponent(h_dry)
assert abs(slope + 1 / 2) < 2e-3

# Control: evaporation that does not depend on speed
h_const_e = np.array([spin_film(k, e_direct[MAIN], c0, h0, mobility,
                                activity, 0.95)[0] for k in K])
slope_const_e = exponent(h_const_e)
assert abs(slope_const_e + 2 / 3) < 2e-3

# Constant viscosity and activity: closed form and balance estimate
H = (e_direct / K)**(1 / 3)
flat = spin_film(K[MAIN], e_direct[MAIN], c0, h0, unity, unity, 1.0)
flat_formula = c0 * H[MAIN] / (1 - c0**3 + (H[MAIN] / h0)**3)**(1 / 3)
assert abs(flat[0] / flat_formula - 1) < 1e-5

# Air shear on the film surface
rho_air = const.atm * 0.029 / (const.R * T)
mu_air = rho_air * nu_air * 1e-6
stress_slope = np.array([mu_air * a[1] * 1e3 for a in air])   # Pa/m
shear = stress_slope / eta0 * 1e-6                            # 1/(um s)
h_shear = np.array([spin_film(K[i], e_direct[i], c0, h0, mobility,
                              activity, 0.95, shear=shear[i])[0]
                    for i in range(4)])
slope_shear = exponent(h_shear)
assert abs(slope_shear + 1 / 2) < 2e-3
assert np.all(h_shear < h_dry)

# Spin-up at a rough 10000 rpm/s
ramp_time = rpm / 10000.0
h_ramp = np.array([spin_film(K[i], e_direct[i], c0, h0, mobility, activity,
                             0.95, ramp_time=ramp_time[i])[0]
                   for i in range(4)])

# Film and wafer cooling (linearised), crossover value applied throughout
prandtl, k_heat = 0.71, 0.026
beta_heat = rotating_disk_air(1.0, 1.0, 1 / prandtl, 16.0)[0] * prandtl
h_heat = k_heat * beta_heat * np.sqrt(omega / (nu_air * 1e-6))  # W/(m2 K)
latent, visc_energy = 45e3, 20e3                                # J/mol, rough
b_vapour = latent / (const.R * T**2)
b_visc = visc_energy / (const.R * T**2)
heat_flux = latent / M_solvent * e_direct * 1e-6 * rho_solvent  # W/m2
wafer_capacity = 525e-6 * 2330 * 710                            # J/(m2 K)
restoring = h_heat + heat_flux * b_vapour
t_cross = np.array([run[1] for run in runs])
cooling = heat_flux / restoring * (
    1 - np.exp(-restoring * t_cross / wafer_capacity))
thermal_factor = np.exp((b_visc - b_vapour) * cooling / 3)
thermal_slope = exponent(thermal_factor)

# Other neglected effects
h_cross = np.array([run[2] + run[3] for run in runs])           # um
D_film, D_late = 1e-10, 1e-12                                   # m2/s, rough
peclet = e_direct * h_cross * 1e-12 / D_film
peclet_late = (e_direct[MAIN] * activity(0.5) * h_dry[MAIN] / 0.5
               * 1e-12 / D_late)
inertia_start = (omega[MAIN] * (h0 * 1e-6)**2 * rho / eta0)**2
inertia_cross = (omega[MAIN] * (h_cross[MAIN] * 1e-6)**2 * rho / eta0)**2
shear_rate = rho * omega[MAIN]**2 * radius * h_cross[MAIN] * 1e-6 / eta0
relaxation = (eta0 - eta_solvent) * 10.0 / (rho * c0 * const.R * T)
reynolds = omega * radius**2 / (nu_air * 1e-6)
h_no_memory = (3 * K[MAIN] / e_direct[MAIN] * I_total)**(-1 / 3)

main = runs[MAIN]
print(f"Temperature: {T:.2f} K; vapour pressure: {p_sat_torr:.1f} Torr")
print(f"Solvent molar mass: {M_solvent*1e3:.0f} g/mol")
print(f"Density solvent, solution: {rho_solvent:.0f}, {rho:.0f} kg/m3")
print(f"Viscosity solvent, solution: {eta_solvent*1e3:.1f}, "
      f"{eta0*1e3:.1f} mPa s")
print(f"Initial polymer fraction: {c0:.2f}; wet film: {h0:.0f} um")
print(f"Viscosity-law alpha: {alpha:.2f}; chi: {chi:.1f}")
print(f"Air viscosity, vapour diffusivity: {nu_air:.0f}, "
      f"{D_vapour:.0f} mm2/s")
print(f"Schmidt number: {schmidt:.2f}; beta: {beta:.4f}")
print(f"Saturated vapour density: {rho_vapour:.4f} kg/m3")
print(f"Evaporation constant C: {C_si:.3e} m s^-1/2")
print(f"Integral I: {I_total:.2f}")
print("rpm | k mm/s | e um/s | H um | dry nm: direct, law")
for i in range(4):
    print(f"{rpm[i]:.0f} | {k_direct[i]:.2f} | {e_direct[i]:.4f} | "
          f"{H[i]:.3f} | {h_dry[i]*1e3:.1f}, {h_law[i]*1e3:.1f}")
print(f"Fitted exponent, full model: {slope:.4f}")
print(f"Fitted exponent, constant evaporation: {slope_const_e:.4f}")
print(f"Fitted exponent, with air shear: {slope_shear:.4f}")
print("At 3000 rpm:")
print(f"Angular speed: {omega[MAIN]:.2f} rad/s")
print(f"K: {K[MAIN]:.4e} um^-2 s^-1")
print(f"Balance estimate c0*H: {c0*H[MAIN]*1e3:.1f} nm")
print(f"Dry film, constant viscosity and activity: {flat[0]*1e3:.1f} nm")
print(f"Full dry film / (c0*H): {h_dry[MAIN]/(c0*H[MAIN]):.4f}")
print(f"Crossover time: {main[1]:.2f} s; wet film: {h_cross[MAIN]:.3f} um")
print(f"Polymer fraction at crossover: {main[2]/h_cross[MAIN]:.4f}")
print(f"Solids at crossover / final, full: {main[2]/main[0]:.4f}")
print(f"Solids at crossover / final, constant: {flat[2]/flat[0]:.4f}")
print(f"Share of I above c = 0.5: {I_high/I_total:.1e}")
print("Neglected effects (3000 rpm unless stated):")
print(f"Air shear, thickness: {(h_shear[MAIN]/h_dry[MAIN]-1)*100:.2f} %")
print(f"Spin-up, thickness: {(h_ramp[MAIN]/h_dry[MAIN]-1)*100:.2f} %")
print(f"Fitted exponent with spin-up: {exponent(h_ramp):.4f}")
print(f"Initial film, thickness: {(h_finite[MAIN]/h_no_memory-1)*100:.4f} %")
print(f"Cooling at crossover, 1000 and 4000 rpm: {cooling[0]:.2f}, "
      f"{cooling[3]:.2f} K")
print(f"Cooling, thickness: {(thermal_factor[MAIN]-1)*100:.2f} %")
print(f"Cooling, exponent shift: {thermal_slope:+.4f}")
print(f"Film diffusivity early, late: {D_film:.0e}, {D_late:.0e} m2/s")
print(f"Peclet at crossover, 1000 and 4000 rpm: {peclet[0]:.4f}, "
      f"{peclet[3]:.4f}")
print(f"Peclet at c = 0.5: {peclet_late:.2f}")
print(f"Inertia ratio, start and crossover: {inertia_start:.1e}, "
      f"{inertia_cross:.1e}")
print(f"Vapour/air density ratio: {rho_vapour/rho_air*100:.1f} %")
print(f"Edge shear rate: {shear_rate:.0f} 1/s; times relaxation: "
      f"{shear_rate*relaxation:.1e}")
print(f"Edge air Reynolds, 3000 and 4000 rpm: {reynolds[2]:.2e}, "
      f"{reynolds[3]:.2e}")
print("OK")
```

Running it gives:

```
Temperature: 296.15 K; vapour pressure: 4.0 Torr
Solvent molar mass: 132 g/mol
Density solvent, solution: 970, 1000 kg/m3
Viscosity solvent, solution: 1.1, 10.0 mPa s
Initial polymer fraction: 0.15; wet film: 100 um
Viscosity-law alpha: 12.51; chi: 0.4
Air viscosity, vapour diffusivity: 15, 6 mm2/s
Schmidt number: 2.50; beta: 0.6280
Saturated vapour density: 0.0286 kg/m3
Evaporation constant C: 2.867e-08 m s^-1/2
Integral I: 47.63
rpm | k mm/s | e um/s | H um | dry nm: direct, law
1000 | 9.96 | 0.2934 | 7.376 | 1410.6, 1411.0
2000 | 14.08 | 0.4150 | 5.216 | 997.6, 997.7
3000 | 17.24 | 0.5082 | 4.259 | 814.6, 814.6
4000 | 19.91 | 0.5868 | 3.688 | 705.5, 705.5
Fitted exponent, full model: -0.4998
Fitted exponent, constant evaporation: -0.6663
Fitted exponent, with air shear: -0.4998
At 3000 rpm:
Angular speed: 314.16 rad/s
K: 6.5797e-03 um^-2 s^-1
Balance estimate c0*H: 638.8 nm
Dry film, constant viscosity and activity: 639.5 nm
Full dry film / (c0*H): 1.2752
Crossover time: 2.79 s; wet film: 5.088 um
Polymer fraction at crossover: 0.1800
Solids at crossover / final, full: 1.1245
Solids at crossover / final, constant: 1.2585
Share of I above c = 0.5: 2.0e-07
Neglected effects (3000 rpm unless stated):
Air shear, thickness: -1.09 %
Spin-up, thickness: 0.18 %
Fitted exponent with spin-up: -0.4976
Initial film, thickness: -0.0053 %
Cooling at crossover, 1000 and 4000 rpm: 0.81, 0.44 K
Cooling, thickness: -0.57 %
Cooling, exponent shift: +0.0031
Film diffusivity early, late: 1e-10, 1e-12 m2/s
Peclet at crossover, 1000 and 4000 rpm: 0.0259, 0.0259
Peclet at c = 0.5: 0.75
Inertia ratio, start and crossover: 9.9e-02, 6.6e-07
Vapour/air density ratio: 2.4 %
Edge shear rate: 2511 1/s; times relaxation: 6.0e-04
Edge air Reynolds, 3000 and 4000 rpm: 5.24e+04, 6.98e+04
OK
```
